# Why augmentation charge raises the need for core corrections in ultrasoft potentials: verification in Python

```python
# Ultrasoft pseudopotential for the 3d shell of Ni (3d9 4s1, [Ar] core), exchange-only LDA,
# nonrelativistic, spherical, Hartree atomic units inside.
# psi: all-electron 3d radial orbital, phi: smooth orbital, Q = psi^2-phi^2, q = int Q dr,
# gam = psi^2/(4 pi r^2), nv = 9 gam + s (s: 4s density), nc: core density, c = (3/pi)^(1/3).
# Result under test: with I[gam,n] = (2c/3) int gam^2 n^(-2/3) d3r, descreening without a core
# term overestimates I by dI = I[gam,nv]-I[gam,nv+nc]; for frozen orbitals and to leading order
# the level splitting is I*M and the energy error is -dI*M^2/4 (moment M) or -dI*dN^2/4
# (occupation change dN; relaxation makes this one much smaller); the integrand of dI rises
# with gam (log slope 1/3..2), so the estimate from phi alone is too small where Q >= 0.
import numpy as np
from scipy.linalg import eigh, cholesky, solve_triangular
from scipy.integrate import cumulative_trapezoid, quad
from scipy.optimize import brentq
from scipy.special import gamma, spherical_jn
from scipy.constants import physical_constants
from pyscf.dft import libxc

EV = physical_constants['Hartree energy in eV'][0]
c = (3/np.pi)**(1/3)
Z, ND, rc, h, ic = 28, 9.0, 2.0, 0.006, 2500
r = rc*np.exp(h*(np.arange(3071)-ic))
w = h*r
area = 4*np.pi*r*r
zero = np.zeros_like(r)

def out(label, val, unit='', d=4):
    print(f"{label}: {val:.{d}f} {unit}".rstrip())

def cum(f):
    g = np.gradient(f, h)
    return cumulative_trapezoid(f, dx=h, initial=0)-h*h/12*(g-g[0])

def hartree(rho):
    outer = cum(rho)
    return cum(rho*r)/r+outer[-1]-outer

def channel(l, ratio, n):
    a = 0.005*ratio**np.arange(n)
    S = (2*np.sqrt(np.outer(a, a))/np.add.outer(a, a))**(l+1.5)
    T = (2*l+3)*np.outer(a, a)/np.add.outer(a, a)*S
    norm = np.sqrt(2*(2*a)**(l+1.5)/gamma(l+1.5))
    raw = norm[:, None]*r**(l+1)*np.exp(-np.outer(a, r*r))
    Li = solve_triangular(cholesky(S, lower=True), np.eye(n), lower=True)
    return Li@T@Li.T, Li@raw

def solve(chan, occ, v):
    rho, kin, info = zero.copy(), 0.0, {}
    for l, f in occ.items():
        T, B = chan[l]
        e, C = np.linalg.eigh(T+(B*(w*v))@B.T)
        f = np.array(f)
        Co = C[:, :len(f)]
        U = Co.T@B
        rho += f@U**2
        kin += f@np.einsum('ia,ij,ja->a', Co, T, Co)
        info[l] = (e, C, U)
    return rho, kin, info

def vx(n):
    return -c*np.cbrt(n)

def scf(chan, occs, vext, core, rho):
    for it in range(600):
        vh = hartree(rho[0]+rho[1])
        vs = [vext+vh+vx(core+2*x/area) for x in rho]
        res = [solve(chan, o, v) for o, v in zip(occs, vs)]
        new = [x[0] for x in res]
        if sum(w@abs(a-b) for a, b in zip(new, rho)) < 1e-6:
            tot = new[0]+new[1]
            ex = sum(0.375*(w*area)@((core+2*x/area)*vx(core+2*x/area)) for x in new)
            kin = res[0][1]+res[1][1]
            E = kin+w@(tot*vext)+0.5*w@(tot*hartree(tot))+ex
            return dict(E=E, kin=kin, ex=ex, rho=new, v=vs, info=[x[2] for x in res])
        rho = [0.8*a+0.2*b for a, b in zip(rho, new)]
    raise AssertionError('SCF not converged')

def ex_libxc(nu, nd):   # exchange energy density per volume from libxc
    return libxc.eval_xc('LDA,', (nu, nd), spin=1, deriv=1)[0]*(nu+nd)

def remainder(n0, nu, nd):   # Ex minus value and linear term at the unpolarised density n0
    return (w*area)@(ex_libxc(nu, nd)-ex_libxc(n0/2, n0/2)-vx(n0)*(nu+nd-n0))

def dens(g1, g2, n):
    return 2*c/3*area*g1*g2/np.cbrt(n+1e-200)**2

def stoner(g, n):
    return w@dens(g, g, n)

# ---- all-electron atom
chan = {0: channel(0, 1.8, 34), 1: channel(1, 1.8, 28), 2: channel(2, 1.6, 28)}
occ = {0: [1, 1, 1, .5], 1: [3., 3.], 2: [ND/2]}
v0 = np.minimum(-Z/r/(1+0.536*r*Z**(1/3)/0.885)**2, -1/r)
start = solve(chan, occ, v0)[0]
ae = scf(chan, [occ, occ], -Z/r, zero, [start, start])
info, V = ae['info'][0], ae['v'][0]
assert abs(ae['E']/ae['kin']+1) < 5e-5
assert abs((w*area)@ex_libxc(*[x/area for x in ae['rho']])/ae['ex']-1) < 1e-8
eps = info[2][0][0]
psi = info[2][2][0]*np.sign(info[2][2][0][ic])
us, up = info[0][2], info[1][2]
nc = (2*(us[:3]**2).sum(0)+6*(up**2).sum(0))/area
s4 = us[3]**2/area
gam = psi**2/area
nv = ND*gam+s4
assert abs(w@psi**2-1) < 1e-6 and abs((w*area)@nc-18) < 1e-5

# ---- smooth, norm-conserving and ultrasoft construction
lg = np.log(psi[ic-2:ic+3]/r[ic-2:ic+3]**3)
p1 = (lg[0]-8*lg[1]+8*lg[3]-lg[4])/(12*h*rc)
p2 = 2*(V[ic]-eps)-p1*p1-6*p1/rc
c2, c4 = np.linalg.solve([[2*rc, 4*rc**3], [2, 12*rc**2]], [p1, p2])
c0 = lg[2]-c2*rc**2-c4*rc**4
ri = np.minimum(r, rc)
ins = r < rc
phi = np.where(ins, ri**3*np.exp(c0+c2*ri**2+c4*ri**4), psi)
Q = psi**2-phi**2
q = w@Q
assert Q.min() > -1e-6
c6 = brentq(lambda t: w@(phi*np.exp(t*(ri**2-rc**2)**3))**2-1, -1, 0)
phin = phi*np.exp(c6*(ri**2-rc**2)**3)
bq = np.gradient(V, h)[ic]/rc/(2*rc)
vloc = np.where(ins, V[ic]+bq*(r*r-rc*rc), V)
dp = 2*c2*ri+4*c4*ri**3
chi = np.where(ins, (eps-vloc+0.5*(2*c2+12*c4*ri**2+dp**2+6*dp/ri))*phi, 0)
Bc = w@(phi*chi)
beta, D = chi/Bc, Bc+eps*q
R = r[np.argmin(abs(r-20))]
zs = np.array([brentq(lambda t: spherical_jn(2, t), (n+.5)*np.pi, (n+1.5)*np.pi)
               for n in range(1, 64)])
J = (np.sqrt(2/R**3)/abs(spherical_jn(3, zs)))[:, None]*r*spherical_jn(2, np.outer(zs/R, r))*(r <= R)
b = J@(w*beta)
Sus = np.eye(len(zs))+q*np.outer(b, b)

def us_level(dv, screen_D=True):
    H = np.diag((zs/R)**2/2)+(J*(w*(vloc+dv)))@J.T
    H += (D+(w@(dv*Q) if screen_D else 0))*np.outer(b, b)
    e, C = eigh(H, Sus)
    return e[0], C[:, 0]

e_us, cv = us_level(zero)
g_us = ((cv@J)**2+Q*(b@cv)**2)/area
assert abs(e_us-eps) < 5e-4
restore = (w*area)@abs(g_us-gam)
assert restore < 5e-3

def split(core, M, screen_D=True):
    n0 = core+ND*g_us+s4
    return (us_level(vx(n0-M*g_us)-vx(n0), screen_D)[0]
            - us_level(vx(n0+M*g_us)-vx(n0), screen_D)[0])/M

gs, gn = phi**2/area, phin**2/area
I_ae, I_0 = stoner(gam, nv+nc), stoner(gam, nv)
dI = I_0-I_ae
Is_c, Is_0 = stoner(gs, ND*gs+s4+nc), stoner(gs, ND*gs+s4)
In_c, In_0 = stoner(gn, ND*gn+s4+nc), stoner(gn, ND*gn+s4)
sp_c, sp_0, sp_noD = split(nc, .1), split(zero, .1), split(zero, .1, False)
assert abs(sp_c/I_ae-1) < 1e-2 and abs(sp_0/I_0-1) < 1e-2
assert abs(sp_noD/(w@dens(gam, gs, nv))-1) < 1e-2

# ---- second-order laws against libxc
def err_spin(M):
    return sum(sg*remainder(n, (n+M*gam)/2, (n-M*gam)/2) for sg, n in ((1, nv), (-1, nv+nc)))
assert abs(err_spin(.1)/(-dI*.01/4)-1) < 1e-3
assert abs(err_spin(1.)/(-dI/4)-1) < 2e-2
dN = 0.02
ech = sum(sg*remainder(n, (n+dN*gam)/2, (n+dN*gam)/2) for sg, n in ((1, nv), (-1, nv+nc)))
assert abs(ech/(-dI*dN**2/4)-1) < 1e-2

# ---- monotonicity
def gloc(g, s, k):
    return g*g*((ND*g+s)**(-2/3)-(ND*g+s+k)**(-2/3))
rng = np.random.default_rng(1)
for g, s, k in 10**rng.uniform(-2, 1, (40, 3)):
    val = quad(lambda y: 2/3*g*g*(ND*g+np.exp(y))**(-5/3)*np.exp(y), np.log(s), np.log(s+k),
               epsabs=0, epsrel=1e-10)[0]
    assert abs(val/gloc(g, s, k)-1) < 1e-7
    sl = (np.log(gloc(g*1.01, s, k))-np.log(gloc(g/1.01, s, k)))/(2*np.log(1.01))
    assert 1/3-1e-4 < sl < 2+1e-4
mid = (r > 0.05) & (r < 0.95*rc)
assert np.all(gloc(gam, s4, nc)[mid] > gloc(gs, s4, nc)[mid])
assert np.all((nc/nv)[mid] < (nc/(ND*gs+s4))[mid])
assert 0 < Is_0-Is_c < In_0-In_c < dI

# ---- partial cores (r0: last grid point inside the crossing nc = nval, grid step 0.6 %)
def partial(nval):
    i = np.nonzero((nc >= nval) & (r < 5))[0][-1]
    t = 1+np.gradient(np.log(nc), h)[i]
    y = brentq(lambda u: u/np.tan(u)-t, 1e-6, np.pi-1e-9)
    return r[i], np.where(r < r[i], nc[i]*r[i]*np.sin(y*r/r[i])/(r*np.sin(y)), nc)
r_s, pc_s = partial(ND*gs+s4)
r_a, pc_a = partial(nv)
res_s, res_a = stoner(gam, nv+pc_s)-I_ae, stoner(gam, nv+pc_a)-I_ae
assert r_a < r_s and abs(res_a) < abs(res_s) < dI

# ---- relaxed valence orbitals in the frozen core, core-valence exchange linearised
Cv = info[0][1][:, 3:25]
vchan = {0: (Cv.T@chan[0][0]@Cv, Cv.T@chan[0][1]), 2: chan[2]}
runs = {}
for name, core in (('full', nc), ('none', zero), ('smooth rule', pc_s), ('augmented rule', pc_a)):
    vext = -Z/r+hartree(nc*area)+vx(nc+nv)-vx(core+nv)
    a0 = scf(vchan, [{0: [.5], 2: [4.5]}]*2, vext, core, [nv*area/2]*2)
    assert abs(a0['info'][0][2][0][0]-eps) < 1e-5
    a1 = scf(vchan, [{0: [.5], 2: [5.]}, {0: [.5], 2: [4.]}], vext, core,
             [(nv+gam)*area/2, (nv-gam)*area/2])
    runs[name] = (a1['E']-a0['E'], a1['rho'], a1['info'][1][2][0][0]-a1['info'][0][2][0][0])

def delta(rho):
    u, d = rho[0]/area, rho[1]/area
    return remainder(nv, u, d)-remainder(nv+nc, u+nc/2, d+nc/2)
rel = runs['none'][0]-runs['full'][0]
lo, hi = delta(runs['none'][1]), delta(runs['full'][1])
assert lo-1e-6 < rel < hi+1e-6
assert 0.5 < rel/err_spin(1.) < 2

# ---- output
gd = dens(gam, gam, nv)-dens(gam, gam, nv+nc)
ip = np.argmax(psi**2)
print(f"Ni Z={Z}, 3d{ND:.0f} 4s1, rc = {rc:.2f} bohr, exchange-only LDA")
out('AE total energy', ae['E'], 'Ha', 3)
out('virial -E/T', -ae['E']/ae['kin'], '', 6)
out('AE 3d level', eps*EV, 'eV')
out('AE 4s level', info[0][0][3]*EV, 'eV')
out('ultrasoft 3d level', e_us*EV, 'eV')
out('int |restored - AE| 3d density', restore, 'e', 5)
print(f"c0, c2, c4, c6: {c0:.4f}, {c2:.4f} bohr^-2, {c4:.5f} bohr^-4, {c6:.5f} bohr^-6")
out('q', q, 'e')
out('smooth norm 1-q', w@phi**2, 'e')
out('B', Bc*EV, 'eV')
out('D', D*EV, 'eV')
out('peak 3s3p radial density', r[np.argmax((2*us[2]**2+6*up[1]**2)*(r > .3))], 'bohr', 3)
out('peak psi^2', r[ip], 'bohr', 3)
out('peak phi^2', r[np.argmax(phi**2)], 'bohr', 3)
out('peak phi_NC^2', r[np.argmax(phin**2)], 'bohr', 3)
out('peak Q', r[np.argmax(Q)], 'bohr', 3)
out('peak radial integrand of dI', r[np.argmax(gd)], 'bohr', 3)
out('share of dI inside 1 bohr', (w*gd)[r < 1].sum()/dI, '', 3)
out('nc/nv at psi peak, augmented', nc[ip]/nv[ip], '', 3)
out('nc/nv at psi peak, smooth', nc[ip]/(ND*gs+s4)[ip], '', 3)
out('I full core (AE frozen core)', I_ae*EV, 'eV')
out('I ultrasoft, no core', I_0*EV, 'eV')
out('dI ultrasoft', dI*EV, 'eV')
out('dI ultrasoft', dI*1e3, 'mHa', 2)
out('dI/I ultrasoft', dI/I_ae, '', 3)
out('splitting/M, diagonalised, core', sp_c*EV, 'eV')
out('splitting/M, diagonalised, no core', sp_0*EV, 'eV')
out('splitting/M, no core, D unscreened', sp_noD*EV, 'eV')
out('I smooth, core', Is_c*EV, 'eV')
out('I smooth, no core', Is_0*EV, 'eV')
out('dI smooth estimate', (Is_0-Is_c)*EV, 'eV')
out('dI/I smooth', (Is_0-Is_c)/Is_c, '', 3)
out('dI ultrasoft / dI smooth', dI/(Is_0-Is_c), '', 2)
out('I NC orbital, core', In_c*EV, 'eV')
out('I NC orbital, no core', In_0*EV, 'eV')
out('NC core error', (In_0-In_c)*EV, 'eV')
out('NC smoothing error', (In_c-I_ae)*EV, 'eV')
out('NC total error', (In_0-I_ae)*EV, 'eV')
out('-dI/4', -dI/4*EV, 'eV')
out('frozen error M=1 (libxc)', err_spin(1.)*EV, 'eV')
out('frozen charge error/dN^2 at dN=0.02', ech/dN**2*EV, 'eV')
out('r0 smooth rule', r_s, 'bohr', 3)
out('r0 augmented rule', r_a, 'bohr', 3)
out('partial core charge, smooth rule', (w*area)@pc_s, 'e', 3)
out('partial core charge, augmented rule', (w*area)@pc_a, 'e', 3)
out('residual dI, smooth rule', res_s*EV, 'eV')
out('residual dI, augmented rule', res_a*EV, 'eV')
for name, (e, _, sp) in runs.items():
    print(f"relaxed M=1, core {name}: energy {e*EV:.4f} eV, splitting {sp*EV:.4f} eV")
print(f"relaxed error {rel*EV:.4f} eV, bracket {lo*EV:.4f} to {hi*EV:.4f} eV")
print('success')
```

Printed output:

```
Ni Z=28, 3d9 4s1, rc = 2.00 bohr, exchange-only LDA
AE total energy: -1503.210 Ha
virial -E/T: 1.000001
AE 3d level: -3.8942 eV
AE 4s level: -3.6764 eV
ultrasoft 3d level: -3.8941 eV
int |restored - AE| 3d density: 0.00009 e
c0, c2, c4, c6: 0.1630, -1.0456 bohr^-2, 0.06091 bohr^-4, -0.03039 bohr^-6
q: 0.6181 e
smooth norm 1-q: 0.3819 e
B: -15.6083 eV
D: -18.0154 eV
peak 3s3p radial density: 0.651 bohr
peak psi^2: 0.632 bohr
peak phi^2: 1.346 bohr
peak phi_NC^2: 0.890 bohr
peak Q: 0.602 bohr
peak radial integrand of dI: 0.557 bohr
share of dI inside 1 bohr: 0.868
nc/nv at psi peak, augmented: 1.540
nc/nv at psi peak, smooth: 30.487
I full core (AE frozen core): 0.9340 eV
I ultrasoft, no core: 1.6402 eV
dI ultrasoft: 0.7062 eV
dI ultrasoft: 25.95 mHa
dI/I ultrasoft: 0.756
splitting/M, diagonalised, core: 0.9341 eV
splitting/M, diagonalised, no core: 1.6403 eV
splitting/M, no core, D unscreened: 0.3342 eV
I smooth, core: 0.1758 eV
I smooth, no core: 0.2641 eV
dI smooth estimate: 0.0884 eV
dI/I smooth: 0.503
dI ultrasoft / dI smooth: 7.99
I NC orbital, core: 0.9577 eV
I NC orbital, no core: 1.4654 eV
NC core error: 0.5077 eV
NC smoothing error: 0.0236 eV
NC total error: 0.5314 eV
-dI/4: -0.1766 eV
frozen error M=1 (libxc): -0.1769 eV
frozen charge error/dN^2 at dN=0.02: -0.1764 eV
r0 smooth rule: 1.253 bohr
r0 augmented rule: 1.028 bohr
partial core charge, smooth rule: 3.620 e
partial core charge, augmented rule: 6.094 e
residual dI, smooth rule: 0.3764 eV
residual dI, augmented rule: 0.1976 eV
relaxed M=1, core full: energy -0.2510 eV, splitting 1.0041 eV
relaxed M=1, core none: energy -0.5102 eV, splitting 2.0439 eV
relaxed M=1, core smooth rule: energy -0.3855 eV, splitting 1.5422 eV
relaxed M=1, core augmented rule: energy -0.3188 eV, splitting 1.2749 eV
relaxed error -0.2591 eV, bracket -0.3087 to -0.2187 eV
success
```
